**Hyperbolic-cosine solute profile left by a migrating grain boundary**

The program examines the steady profile $c-c_0=(c_s-c_0)\cosh(y/L)/\cosh(h/2L)$ with $L=\sqrt{s\delta D_b/v}$. Here $c$ is the lattice concentration behind the boundary, $c_0$ that ahead, $c_s$ the value at both faces, $h$ the plate thickness, $s$ the segregation factor, and $\delta$, $D_b$ and $v$ the thickness, diffusivity and speed of the boundary. A time-dependent account of solute in 61 boundary cells, with hops, pick-up and deposition, supplies the independent side. The program asserts that this account agrees with the profiles for equal and unequal faces, the relaxation rate, the mean composition, the supply through the faces and the recovered product $s\delta D_b$. It also asserts that the dip vanishes at $v=0$, that the thin-plate and thick-plate limits hold, and that later lattice diffusion starts at the relative rate $D_v/L^2$, where $D_v$ is the lattice diffusivity. In the output the largest profile difference is $2.9\times10^{-4}$ of $c_s-c_0$, for equal and for unequal faces. The midplane concentration is 4825.9 mol/m³ from the formula and 4825.2 mol/m³ from the cell account.

## Numerical verification

```python
"""
Steady solute profile along a migrating grain boundary in a plate.

Result under test:
    c(y) - c0 = (cs - c0) * cosh(y/L) / cosh(h/(2L)),  L = sqrt(s*delta*Db/v)

c   solute concentration left in the lattice behind the boundary (mol/m^3)
c0  concentration in the lattice ahead; cs  value held at both plate faces
y   position along the boundary, faces at y = -h/2 and y = +h/2
s   segregation factor (boundary concentration / lattice concentration)
delta  boundary thickness; Db  diffusivity in the boundary; v  boundary speed
Dv  lattice diffusivity, taken as zero in the derivation

The independent road is a time-dependent account of solute in boundary cells:
hops between cells, pick-up from the lattice ahead, deposition behind.
"""
import numpy as np
from scipy.integrate import quad

h = 30e-6
v = 1e-10
delta = 0.5e-9
s = 2.0
Db = 1e-11
Dv = 1e-22
c0 = 1000.0
cs = 10000.0
c_low = 4000.0

L = np.sqrt(s * delta * Db / v)
a = h / (2 * L)


def profile(y):
    return c0 + (cs - c0) * np.cosh(y / L) / np.cosh(a)


def profile_unequal(y, left, right):
    top = ((left - c0) * np.sinh((h / 2 - y) / L)
           + (right - c0) * np.sinh((h / 2 + y) / L))
    return c0 + top / np.sinh(h / L)


n_cells = 61
dy = h / n_cells
y_cells = -h / 2 + dy * (np.arange(n_cells) + 0.5)
mid = n_cells // 2
dt = 0.005
n_steps = 16000


def sweep(speed, left, right):
    """March the boundary; return lattice profile, supply, midplane history."""
    content = np.full(n_cells, s * c0)      # boundary concentration per cell
    flux = np.empty(n_cells + 1)            # positive towards +y
    history = np.empty(n_steps)
    for k in range(n_steps):
        flux[1:-1] = -Db * (content[1:] - content[:-1]) / dy
        flux[0] = Db * (s * left - content[0]) / (dy / 2)
        flux[-1] = -Db * (s * right - content[-1]) / (dy / 2)
        advance = speed * dt
        picked_up = c0 * advance
        deposited = content / s * advance
        content = (content + dt * (flux[:-1] - flux[1:]) / dy
                   + (picked_up - deposited) / delta)
        history[k] = content[mid] / s
    supply = delta * (flux[0] - flux[-1])
    return content / s, supply, history


# Equal faces: the whole profile against the cosh law
sim, sim_supply, history = sweep(v, cs, cs)
profile_error = np.max(np.abs(sim - profile(y_cells))) / (cs - c0)
assert profile_error < 1e-3

# Unequal faces: the general profile
sim_uneq, _, _ = sweep(v, c_low, cs)
uneq_error = np.max(np.abs(sim_uneq - profile_unequal(y_cells, c_low, cs)))
uneq_error /= cs - c0
assert uneq_error < 1e-3

# Without migration the dip disappears
sim_rest, _, _ = sweep(0.0, cs, cs)
rest_ratio = (sim_rest[mid] - c0) / (cs - c0)
assert abs(rest_ratio - 1) < 1e-3

# Slowest relaxation rate, from the simulated midplane history
rate = v / (s * delta) + np.pi**2 * Db / h**2
k1, k2 = int(10 / dt), int(20 / dt)
gap1, gap2 = history[-1] - history[k1], history[-1] - history[k2]
sim_rate = np.log(gap1 / gap2) / ((k2 - k1) * dt)
assert abs(sim_rate / rate - 1) < 5e-3
assert v / rate < s * delta

# Mean composition and supply through both faces
mean = c0 + (cs - c0) * np.tanh(a) / a
mean_quad = quad(profile, -h / 2, h / 2)[0] / h
assert abs(mean_quad / mean - 1) < 1e-9
assert abs(np.mean(sim) / mean - 1) < 1e-3
supply = 2 * v * L * (cs - c0) * np.tanh(a)
assert abs(sim_supply / supply - 1) < 2e-3

# Recover s*delta*Db from the simulated midplane ratio
R = (sim[mid] - c0) / (cs - c0)
recovered = v * h**2 / (4 * np.arccosh(1 / R)**2)
assert abs(recovered / (s * delta * Db) - 1) < 5e-3

# Limits of the cosh law: thin plate and thick plate
a_thin, a_thick = 0.1, 8.0
deficit = 1 - 1 / np.cosh(a_thin)
assert abs(deficit / (a_thin**2 / 2) - 1) < 0.01
one_L_deep = np.cosh(a_thick - 1) / np.cosh(a_thick)
assert abs(one_L_deep / np.exp(-1) - 1) < 1e-5

# Later lattice diffusion: relative growth of the midplane excess
nodes = np.linspace(-h / 2, h / 2, 61)
step = nodes[1] - nodes[0]
lattice = profile(nodes)
start_excess = lattice[30] - c0
hop = 0.2                                   # Dv * time step / step^2
n_smear = 20
for _ in range(n_smear):
    lattice[1:-1] += hop * (lattice[2:] - 2 * lattice[1:-1] + lattice[:-2])
smear_time = n_smear * hop * step**2 / L**2  # Dv * t / L^2
growth = (lattice[30] - c0) / start_excess - 1
assert abs(growth / smear_time - 1) < 0.02

# Frozen-lattice conditions in the example
t_run = 1e5
ahead = Dv / v
behind = Dv * t_run / L**2
assert ahead < 0.01 * delta and behind < 0.01

print(f"plate thickness h = {h*1e6:.1f} um")
print(f"boundary speed v = {v*1e9:.2f} nm/s")
print(f"boundary thickness delta = {delta*1e9:.2f} nm")
print(f"segregation factor s = {s:.1f}")
print(f"boundary diffusivity Db = {Db:.2e} m^2/s")
print(f"lattice diffusivity Dv = {Dv:.2e} m^2/s")
print(f"concentration ahead c0 = {c0:.0f} mol/m^3")
print(f"face concentration cs = {cs:.0f} mol/m^3")
print(f"product s*delta*Db = {s*delta*Db:.3e} m^3/s")
print(f"decay length L = {L*1e6:.3f} um")
print(f"a = h/(2L) = {a:.4f}")
print(f"cosh(a) = {np.cosh(a):.4f}, tanh(a) = {np.tanh(a):.4f}")
for y in (0.0, 5e-6, 10e-6, 15e-6):
    print(f"c at y = {y*1e6:4.1f} um: {profile(y):.1f} mol/m^3")
print(f"simulated c at y = 0: {sim[mid]:.1f} mol/m^3")
print(f"largest profile error / (cs-c0) = {profile_error:.1e}")
print(f"mean concentration, formula = {mean:.1f} mol/m^3")
print(f"mean concentration, simulated = {np.mean(sim):.1f} mol/m^3")
print(f"supply by both faces, formula = {supply:.4e} mol/(m s)")
print(f"supply by both faces, simulated = {sim_supply:.4e} mol/(m s)")
print(f"deposition rate v/(s*delta) = {v/(s*delta):.4f} 1/s")
print(f"diffusion rate pi^2*Db/h^2 = {np.pi**2*Db/h**2:.4f} 1/s")
print(f"relaxation rate, formula = {rate:.4f} 1/s")
print(f"relaxation rate, simulated = {sim_rate:.4f} 1/s")
print(f"relaxation time = {1/rate:.3f} s")
print(f"distance moved in that time = {v/rate*1e9:.3f} nm")
print(f"length s*delta = {s*delta*1e9:.3f} nm")
print(f"midplane ratio R, simulated = {R:.4f}")
print(f"s*delta*Db recovered from R = {recovered:.3e} m^3/s")
print(f"midplane ratio at v = 0, simulated = {rest_ratio:.4f}")
print(f"unequal faces: left {c_low:.0f}, right {cs:.0f} mol/m^3")
c_mid_uneq = profile_unequal(0.0, c_low, cs)
print(f"unequal faces, c at y = 0, formula = {c_mid_uneq:.1f} mol/m^3")
print(f"unequal faces, simulated = {sim_uneq[mid]:.1f} mol/m^3")
print(f"unequal faces, largest error / (cs-c0) = {uneq_error:.1e}")
print(f"thin plate a = {a_thin:.1f}: midplane deficit = {deficit:.6f}")
print(f"thin plate estimate a^2/2 = {a_thin**2/2:.6f}")
print(f"thick plate a = {a_thick:.1f}: ratio at depth L = {one_L_deep:.6f}")
print(f"single exponential at depth L = {np.exp(-1):.6f}")
print(f"smearing test: Dv*t/L^2 = {smear_time:.5f}")
print(f"smearing test: relative midplane growth = {growth:.5f}")
print(f"lattice diffusion length ahead Dv/v = {ahead*1e9:.4f} nm")
print(f"run time = {t_run:.1e} s, distance swept = {v*t_run*1e6:.1f} um")
print(f"Dv*t/L^2 over the run = {behind:.1e}")
print("finished without a failed check")
```

It prints:

```
plate thickness h = 30.0 um
boundary speed v = 0.10 nm/s
boundary thickness delta = 0.50 nm
segregation factor s = 2.0
boundary diffusivity Db = 1.00e-11 m^2/s
lattice diffusivity Dv = 1.00e-22 m^2/s
concentration ahead c0 = 1000 mol/m^3
face concentration cs = 10000 mol/m^3
product s*delta*Db = 1.000e-20 m^3/s
decay length L = 10.000 um
a = h/(2L) = 1.5000
cosh(a) = 2.3524, tanh(a) = 0.9051
c at y =  0.0 um: 4825.9 mol/m^3
c at y =  5.0 um: 5314.1 mol/m^3
c at y = 10.0 um: 6903.6 mol/m^3
c at y = 15.0 um: 10000.0 mol/m^3
simulated c at y = 0: 4825.2 mol/m^3
largest profile error / (cs-c0) = 2.9e-04
mean concentration, formula = 6430.9 mol/m^3
mean concentration, simulated = 6429.1 mol/m^3
supply by both faces, formula = 1.6293e-11 mol/(m s)
supply by both faces, simulated = 1.6287e-11 mol/(m s)
deposition rate v/(s*delta) = 0.1000 1/s
diffusion rate pi^2*Db/h^2 = 0.1097 1/s
relaxation rate, formula = 0.2097 1/s
relaxation rate, simulated = 0.2097 1/s
relaxation time = 4.770 s
distance moved in that time = 0.477 nm
length s*delta = 1.000 nm
midplane ratio R, simulated = 0.4250
s*delta*Db recovered from R = 9.998e-21 m^3/s
midplane ratio at v = 0, simulated = 0.9998
unequal faces: left 4000, right 10000 mol/m^3
unequal faces, c at y = 0, formula = 3550.6 mol/m^3
unequal faces, simulated = 3550.2 mol/m^3
unequal faces, largest error / (cs-c0) = 2.9e-04
thin plate a = 0.1: midplane deficit = 0.004979
thin plate estimate a^2/2 = 0.005000
thick plate a = 8.0: ratio at depth L = 0.367880
single exponential at depth L = 0.367879
smearing test: Dv*t/L^2 = 0.01000
smearing test: relative midplane growth = 0.01005
lattice diffusion length ahead Dv/v = 0.0010 nm
run time = 1.0e+05 s, distance swept = 10.0 um
Dv*t/L^2 over the run = 1.0e-07
finished without a failed check
```
